**Thin-oxide growth: late-time offset and its limits**

The program tests that an oxide growing from bare silicon by dx/dt = k + C exp(-x/L) ends up ahead of linear growth kt by L ln(1 + C/k). Here x is the thickness, t the time, k the linear rate, C the extra rate at zero thickness and L its decay length. It asserts that direct integration of the rate law agrees with the closed solution for weak, moderate and strong C/k, and that integration and quadrature both give the stated offset. Further assertions cover the approach to the limit, the tangent intercept, the weak-excess and k = 0 limits, an initial oxide, a second fast term and a temperature error. With diffusion through the oxide included, it asserts that a constant late-time lead over linear-parabolic growth without the fast term survives, while the thickness offset from that growth fades. For rough values typical of dry oxidation of (100) silicon near 900 °C, the output gives an offset of 9.70 nm and a time lead of 64.7 min at constant k. Diffusion lowers the thickness at 185 min by 2.33 nm.

## Numerical verification

```python
"""
Result under test: an oxide that grows from bare silicon by
    dx/dt = k + C exp(-x/L)
has x(t) - k t -> L ln(1 + C/k) at late times.
x: oxide thickness (nm), t: time (min), k: linear rate (nm/min),
C: extra rate at zero thickness (nm/min), L: its decay length (nm).
With diffusion through the oxide the linear rate k becomes B/(A + 2x),
with k = B/A.  Parameters are rough typical values for dry oxidation
of (100) silicon near 900 C at 1 atm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad


def grow(rate, duration, start=0.0):
    """Thickness from direct numerical integration of dx/dt = rate(x)."""
    run = solve_ivp(lambda t, x: rate(x), (0.0, duration), [start],
                    method="DOP853", rtol=1e-11, atol=1e-11)
    assert run.success
    return run.y[0, -1]


def thin_rate(k, C, L):
    return lambda x: k + C * np.exp(-x / L)


def offset_formula(k, C, L, start=0.0):
    return start + L * np.log1p(C / k * np.exp(-start / L))


def thickness_formula(k, C, L, t):
    s = C / (C + k) * np.exp(-k * t / L)
    return k * t + offset_formula(k, C, L) + L * np.log1p(-s)


def offset_integral(k, excess, upper):
    """Offset for an excess rate of finite integral, by quadrature."""
    return quad(lambda x: excess(x) / (k + excess(x)), 0.0, upper,
                epsabs=1e-11, epsrel=1e-11, limit=300)[0]


k, C, L, B = 0.15, 0.45, 7.0, 60.0
A = B / k
offset = offset_formula(k, C, L)

# Closed solution and offset against direct integration and quadrature
worst_path = worst_offset = 0.0
for kk, CC, LL in [(k, C, L), (1.0, 0.05, 3.0), (0.2, 20.0, 5.0)]:
    law = thin_rate(kk, CC, LL)
    for scaled_time in (0.05, 0.5, 2.0, 6.0):
        t = scaled_time * LL / kk
        worst_path = max(worst_path, abs(
            grow(law, t) - thickness_formula(kk, CC, LL, t)))
    late = 30.0 * LL / kk
    numeric = grow(law, late) - kk * late
    by_area = offset_integral(kk, lambda x: CC * np.exp(-x / LL), 45 * LL)
    target = offset_formula(kk, CC, LL)
    worst_offset = max(worst_offset, abs(numeric - target),
                       abs(by_area - target))
assert worst_path < 1e-6
assert worst_offset < 1e-6

# Approach to the offset, from below
law = thin_rate(k, C, L)
table_times = [10.0, 30.0, 60.0, 120.0, 240.0]
table = [grow(law, t) for t in table_times]
leads = [x - k * t for x, t in zip(table, table_times)]
assert all(np.diff(leads) > 0) and leads[-1] < offset
epsilon = 0.1
t_eps = L / k * np.log(C / (C + k) / (-np.expm1(-epsilon / L)))
x_eps = grow(law, t_eps)
assert abs(offset - (x_eps - k * t_eps) - epsilon) < 1e-6
t_far = 7.0 * L / k
gap_far = offset - (grow(law, t_far) - k * t_far)
assert abs(gap_far / (L * C / (C + k) * np.exp(-7.0)) - 1) < 2e-3

# Tangent drawn back to zero time
s_eps = C / (C + k) * np.exp(-k * t_eps / L)
intercept = (offset + L * np.log1p(-s_eps)
             - k * t_eps * s_eps / (1 - s_eps))
slope = grow(law, t_eps + 0.5) - grow(law, t_eps - 0.5)
assert abs(x_eps - t_eps * slope - intercept) < 1e-4

# Estimate that puts x = k t in the exponent; weak-excess and k = 0 limits
naive = quad(lambda t: C * np.exp(-k * t / L), 0, 40 * L / k)[0]
assert abs(naive - L * C / k) < 1e-6 and naive > offset
weak = 1e-3 * k
weak_offset = offset_integral(k, lambda x: weak * np.exp(-x / L), 45 * L)
assert abs(weak_offset / (L * weak / k) - 1) < 1e-3
log_growth = grow(thin_rate(0.0, C, L), 1000.0)
assert abs(log_growth - L * np.log1p(C * 1000.0 / L)) < 1e-6

# Initial oxide
native = 1.0
native_offset = offset_formula(k, C, L, native)
late = 30.0 * L / k
assert abs(grow(law, late, native) - k * late - native_offset) < 1e-6
assert 0 < native_offset - offset < native

# Second fast term of shorter range
L_short, C_short = 1.0, C


def two_terms(x):
    return C * np.exp(-x / L) + C_short * np.exp(-x / L_short)


two_offset = offset_integral(k, two_terms, 45 * L)
two_numeric = grow(lambda x: k + two_terms(x), late) - k * late
assert abs(two_offset - two_numeric) < 1e-6
assert 0 < two_offset - offset < L_short * np.log1p(C_short / k)

# Diffusion through the oxide


def diffusive_rate(width, parabolic):
    return lambda x: parabolic / (width + 2 * x) + C * np.exp(-x / L)


def linear_parabolic(t):
    return (-A + np.sqrt(A * A + 4 * B * t)) / 2


def lead_integrand(x):
    r, g = B / (A + 2 * x), C * np.exp(-x / L)
    return g / (r * (r + g))


full = diffusive_rate(A, B)
tau = quad(lead_integrand, 0, 60 * L, epsabs=1e-9, epsrel=1e-11,
           limit=300)[0]
full_times = [t_eps, 2000.0, 20000.0]
full_x = [grow(full, t) for t in full_times]
full_offsets = [x - linear_parabolic(t) for x, t in zip(full_x, full_times)]
for x, t in zip(full_x[1:], full_times[1:]):
    assert abs(x - linear_parabolic(t + tau)) < 1e-5
assert full_offsets[0] > full_offsets[1] > full_offsets[2] > 0
late_rate = B / (A + 2 * linear_parabolic(full_times[2]))
assert abs(full_offsets[2] / (late_rate * tau) - 1) < 0.02
wide = 1e6
assert abs(grow(diffusive_rate(wide, k * wide), t_eps) - x_eps) < 0.01

# Furnace temperature error
kB = constants.k / constants.e
T = constants.convert_temperature(900.0, "Celsius", "Kelvin")
dT, E_k, E_C = 10.0, 2.0, 2.35
inverse_step = (1 / T - 1 / (T + dT)) / kB
k_hot, C_hot = k * np.exp(E_k * inverse_step), C * np.exp(E_C * inverse_step)
hot_offset = offset_integral(k_hot, lambda x: C_hot * np.exp(-x / L), 45 * L)
linear_shift = L * C / (C + k) * (E_C - E_k) * dT / (kB * T * T)
assert abs((hot_offset - offset) / linear_shift - 1) < 0.03

print(f"linear rate k = {k:.2f} nm/min")
print(f"thin-oxide rate C = {C:.2f} nm/min")
print(f"decay length L = {L:.1f} nm")
print(f"ratio C/k = {C / k:.2f}")
print(f"late offset L ln(1+C/k) = {offset:.3f} nm")
print(f"same offset = {offset * constants.nano / constants.angstrom:.2f}"
      " angstrom")
print(f"time lead offset/k = {offset / k:.1f} min")
print(f"approach time L/k = {L / k:.1f} min")
print(f"estimate with x = kt in exponent = {naive:.2f} nm")
for t, x, lead in zip(table_times, table, leads):
    print(f"t = {t:.0f} min: x = {x:.3f} nm, x - kt = {lead:.3f} nm")
print(f"chosen gap to offset = {epsilon:.2f} nm")
print(f"time to reach that gap = {t_eps:.1f} min")
print(f"thickness at that time = {x_eps:.2f} nm")
print(f"tangent intercept from that time = {intercept:.3f} nm")
print(f"largest path error, formula vs integration = {worst_path:.1e} nm")
print(f"largest offset error, all cases = {worst_offset:.1e} nm")
print("Neglected effects")
print(f"parabolic constant B = {B:.0f} nm^2/min")
print(f"diffusion length scale A = {A:.0f} nm, A/2 = {A / 2:.0f} nm")
print(f"2x/A at the 0.1 nm gap time = {2 * x_eps / A:.3f}")
print(f"thickness then, with diffusion = {full_x[0]:.2f} nm")
print(f"change of thickness by diffusion = {full_x[0] - x_eps:.2f} nm")
print(f"time lead with diffusion tau = {tau:.1f} min")
for t, x, d in zip(full_times, full_x, full_offsets):
    print(f"with diffusion, t = {t:.0f} min: x = {x:.1f} nm,"
          f" offset = {d:.2f} nm")
print(f"native oxide = {native:.1f} nm: offset = {native_offset:.3f} nm")
print(f"offset added by native oxide = {native_offset - offset:.3f} nm")
print(f"second term: range {L_short:.1f} nm, rate {C_short:.2f} nm/min")
print(f"offset added by second term = {two_offset - offset:.3f} nm")
print(f"temperature = {T:.2f} K, error = {dT:.0f} K")
print(f"activation energies: k {E_k:.2f} eV, C {E_C:.2f} eV")
print(f"offset change for that error = {hot_offset - offset:.3f} nm")
print(f"change of k for that error = {100 * (k_hot / k - 1):.1f} percent")
print("all tests passed")
```

Output:

```
linear rate k = 0.15 nm/min
thin-oxide rate C = 0.45 nm/min
decay length L = 7.0 nm
ratio C/k = 3.00
late offset L ln(1+C/k) = 9.704 nm
same offset = 97.04 angstrom
time lead offset/k = 64.7 min
approach time L/k = 46.7 min
estimate with x = kt in exponent = 21.00 nm
t = 10 min: x = 4.696 nm, x - kt = 3.196 nm
t = 30 min: x = 10.694 nm, x - kt = 6.194 nm
t = 60 min: x = 17.078 nm, x - kt = 8.078 nm
t = 120 min: x = 27.291 nm, x - kt = 9.291 nm
t = 240 min: x = 45.673 nm, x - kt = 9.673 nm
chosen gap to offset = 0.10 nm
time to reach that gap = 185.2 min
thickness at that time = 37.38 nm
tangent intercept from that time = 9.204 nm
largest path error, formula vs integration = 1.3e-11 nm
largest offset error, all cases = 3.4e-11 nm
Neglected effects
parabolic constant B = 60 nm^2/min
diffusion length scale A = 400 nm, A/2 = 200 nm
2x/A at the 0.1 nm gap time = 0.187
thickness then, with diffusion = 35.05 nm
change of thickness by diffusion = -2.33 nm
time lead with diffusion tau = 70.3 min
with diffusion, t = 185 min: x = 35.0 nm, offset = 8.97 nm
with diffusion, t = 2000 min: x = 205.2 nm, offset = 5.24 nm
with diffusion, t = 20000 min: x = 915.4 nm, offset = 1.89 nm
native oxide = 1.0 nm: offset = 9.968 nm
offset added by native oxide = 0.264 nm
second term: range 1.0 nm, rate 0.45 nm/min
offset added by second term = 0.179 nm
temperature = 1173.15 K, error = 10 K
activation energies: k 2.00 eV, C 2.35 eV
offset change for that error = 0.154 nm
change of k for that error = 18.2 percent
all tests passed
```
